# Spin relaxation by tunnelling two-level systems in glasses

An electron spin next to a tunnelling two-level system (TLS) feels a local field that changes whenever the TLS changes state. The component of this noise at the Larmor frequency $\omega$ flips the spin. This page derives the resulting relaxation rate $1/T_1$ of one spin and averages it over the TLS of a glass. At fixed coupling strength, the mean rate is proportional to $T/\omega$ in the limit where the fastest thermally active TLS switch much faster than the spin precesses, and to $T^4/\omega^2$ in the limit where they switch much more slowly. We obtain both coefficients and the function that joins the two laws, and evaluate them for a model of $\mathrm{P_b}$ centres at the Si/SiO₂ interface.

## Premises and conventions

Throughout, $T$ is the temperature, $k$ is Boltzmann's constant and $\omega$ is an angular frequency. Spin operators are dimensionless.

**P1. The spin.** The spin has $S=1/2$ and the Hamiltonian $\hbar\omega S_z$, with $\omega>0$. Any static local field is included in $\omega$ and in the direction of the $z$ axis.

**P2. The TLS.** A TLS is a group of atoms that can sit in either of two potential wells. The eigenvalues $\pm1$ of the Pauli matrix $\sigma_z$ label the wells, and

$$H_{\rm TLS}=\tfrac12\left(\Delta\,\sigma_z+\Delta_0\,\sigma_x\right).\tag{1}$$

Here $\Delta$ is the asymmetry and $\Delta_0$ is the tunnelling energy. We choose the labels and phases of the well states so that $\Delta\ge0$ and $\Delta_0>0$. Different TLS do not interact.

**P3. The distribution.** The tunnelling energy depends exponentially on a barrier parameter, $\Delta_0\propto e^{-\lambda}$, and both $\Delta$ and $\lambda$ are uniformly distributed. Since $|d\lambda|=d\Delta_0/\Delta_0$, the number of TLS per unit volume is

$$dn=P_0\,\frac{d\Delta\,d\Delta_0}{\Delta_0},\qquad \Delta\ge0.\tag{2}$$

The constant $P_0$ is a number per unit energy and unit volume. The distribution reaches energies far above $kT$ and switching times far longer than $1/\omega$. The rate integrals below converge, and we extend them over all positive $\Delta$ and $\Delta_0$.

**P4. The phonons.** The host is an infinite isotropic elastic continuum of mass density $\rho$, in thermal equilibrium. It has one longitudinal branch of speed $v_l$ and two transverse branches of speed $v_t$. A strain $e_\alpha$ in branch $\alpha$ changes the asymmetry by $2\gamma_\alpha e_\alpha$, which adds $\gamma_\alpha e_\alpha\sigma_z$ to Eq. (1). By $\gamma_\alpha^2$ we mean the average over propagation directions, taken to be the same for every TLS. A TLS relaxes by emitting or absorbing single phonons. For thermally active TLS the resulting level width is small compared with the level splitting, so that the populations obey rate equations.

**P5. The spin–TLS coupling.** The TLS near a spin, numbered by $j$, couple to it through

$$H_{\rm int}=\hbar\sum_j\sigma_z^{(j)}\,\boldsymbol\beta_j\cdot\mathbf S.\tag{3}$$

A move of TLS $j$ from one well to the other thus changes the precession vector of the spin by $2\boldsymbol\beta_j$. We write $\beta_\perp^2=\beta_x^2+\beta_y^2$. The vector $\boldsymbol\beta_j$ depends on where the TLS is, and is statistically independent of $\Delta$ and $\Delta_0$. The coupling is weak, $\sum_j|\boldsymbol\beta_j|^2\ll\omega^2$, and the spin does not disturb the TLS.

**P6. The relaxation channel.** We take $\hbar\omega\ll kT$ and treat the thermal switching of each TLS between its two energy levels as classical noise acting on the spin. On this page $T_1$ is the relaxation time due to that noise. Resonant exchange of a quantum between the spin and a TLS of splitting $\hbar\omega$ is a separate channel and is not part of the model.

## Step 1. The eigenstates of one TLS

Define the splitting $E$ and the dimensionless ratio $r$ by

$$E=\sqrt{\Delta^2+\Delta_0^2},\qquad r=\frac{\Delta_0^2}{E^2},\qquad 0<r\le1,\tag{4}$$

so that $\Delta=E\sqrt{1-r}$ and $\Delta_0=E\sqrt r$. Introduce the rotated Pauli matrices

$$Z=\sqrt{1-r}\,\sigma_z+\sqrt r\,\sigma_x,\qquad X=-\sqrt r\,\sigma_z+\sqrt{1-r}\,\sigma_x.$$

They satisfy $Z^2=X^2=1$ and anticommute. Equation (1) becomes $H_{\rm TLS}=\tfrac12EZ$, so the levels lie at $\pm E/2$, and $X$ connects them with a matrix element of unit modulus. Inverting the rotation gives

$$\sigma_z=\sqrt{1-r}\,Z-\sqrt r\,X.\tag{5}$$

Both the phonons and the spin couple to $\sigma_z$, and the two terms of Eq. (5) have different roles. The term in $X$ lets phonons change the level of the TLS, with a squared matrix element proportional to $r$. The term in $Z$ makes the field at the spin depend on which level is occupied, with a squared amplitude proportional to $1-r$. A symmetric TLS, with $r=1$, therefore produces no population noise at the spin: both of its eigenstates are shared equally between the wells.

## Step 2. The relaxation time of one TLS

Quantise the phonons in a volume $\mathcal V$. A mode of branch $\alpha$ with wave number $Q$ and frequency $\Omega=v_\alpha Q$ has the zero-point displacement amplitude $(\hbar/2\rho\mathcal V\Omega)^{1/2}$. Its strain amplitude is $Q$ times as large. For a phonon of energy $\hbar\Omega=E$, the squared strain matrix element for emission is therefore

$$\frac{E\,(N+1)}{2\rho\mathcal Vv_\alpha^2},\qquad N=\frac1{e^{E/kT}-1}.$$

For absorption, $N$ replaces $N+1$. The number of modes of this branch with energy below $E$ is $\mathcal V(E/\hbar v_\alpha)^3/6\pi^2$. Its derivative, $\mathcal VE^2/2\pi^2\hbar^3v_\alpha^3$, is the number of modes per unit energy.

The phonons form a continuum and the level width is small (P4), so Fermi's golden rule applies. With the factor $r$ from Eq. (5), the downward rate of the TLS is

$$w_\downarrow=\sum_\alpha\frac{2\pi}{\hbar}\,\gamma_\alpha^2\,r\,\frac{E(N+1)}{2\rho\mathcal Vv_\alpha^2}\,\frac{\mathcal VE^2}{2\pi^2\hbar^3v_\alpha^3}=A\,rE^3(N+1),$$

where the sum over the three branches is collected in

$$A=\frac1{2\pi\rho\hbar^4}\left(\frac{\gamma_l^2}{v_l^5}+\frac{2\gamma_t^2}{v_t^5}\right).\tag{6}$$

The upward rate is $w_\uparrow=A\,rE^3N$.

Let $n_+$ and $n_-$ be the probabilities of the upper and lower levels, with $n_++n_-=1$. They obey $\dot n_+=-w_\downarrow n_++w_\uparrow n_-$. The mean value $\bar Z=n_+-n_-$ then obeys

$$\frac{d\bar Z}{dt}=-(w_\downarrow+w_\uparrow)\,\bar Z-(w_\downarrow-w_\uparrow)=-\frac{\bar Z-Z_{\rm eq}}{\tau}.\tag{7}$$

Since $2N+1=\coth(E/2kT)$, the equilibrium value is $Z_{\rm eq}=-\tanh(E/2kT)$, and the relaxation time $\tau$ is given by

$$\frac1\tau=\frac r{\tau_{\min}},\qquad \frac1{\tau_{\min}}=A\,E^3\coth\frac E{2kT}.\tag{8}$$

Because $r\le1$, the time $\tau_{\min}$ is the shortest relaxation time among TLS of splitting $E$. All longer times occur as well, and they belong to TLS with smaller tunnelling energies.

## Step 3. The noise of one TLS

By P6, $Z(t)$ is a random signal that jumps between $+1$ and $-1$ at the rates just found. Write $\delta Z=Z-Z_{\rm eq}$. Equation (7) is linear, so a TLS that starts with a given $\delta Z(0)$ has the mean deviation $\delta Z(0)\,e^{-t/\tau}$ at a later time $t$.

Multiply this by $\delta Z(0)$ and average over the equilibrium initial state. Since $Z^2=1$, the variance is

$$\langle\delta Z^2\rangle=1-Z_{\rm eq}^2=\operatorname{sech}^2\frac E{2kT}.$$

The process is stationary, so its correlation function is even in time:

$$\langle\delta Z(t)\,\delta Z(0)\rangle=\operatorname{sech}^2\!\left(\frac E{2kT}\right)e^{-|t|/\tau}.\tag{9}$$

For $E\gg kT$ the prefactor falls as $4e^{-E/kT}$, because the TLS then stays in its lower level. We call a TLS *thermally active* when $E$ is at most a few times $kT$.

## Step 4. The relaxation rate of one spin

Insert Eq. (5) into Eq. (3). The term in $X$ oscillates at the frequency $E/\hbar$ and belongs to the channel set aside in P6. The term in $Z_{\rm eq}$ is static and is absorbed into $\omega$ by P1. The remaining perturbation is

$$V(t)=\hbar\sum_j\sqrt{1-r_j}\;\delta Z_j(t)\;\boldsymbol\beta_j\cdot\mathbf S.$$

The spin matrix element is $\langle\downarrow|\boldsymbol\beta\cdot\mathbf S|\uparrow\rangle=(\beta_x+i\beta_y)/2$. In first-order perturbation theory, a spin that starts in $|\uparrow\rangle$ has the following amplitude to be in $|\downarrow\rangle$ at time $t$:

$$c(t)=-\frac i2\sum_j(\beta_{xj}+i\beta_{yj})\sqrt{1-r_j}\int_0^t\delta Z_j(t')\,e^{-i\omega t'}\,dt'.$$

Now average $|c(t)|^2$ over the noise. Cross terms between different TLS vanish, because the $\delta Z_j$ are independent and have zero mean. In each remaining double integral the integrand depends on the difference $t'$ of the two times, and each difference occurs with the weight $t-|t'|$. With the abbreviation

$$b_j^2=\beta_{\perp j}^2\,(1-r_j)=\beta_{\perp j}^2\,\frac{\Delta_j^2}{E_j^2},\tag{10}$$

Eq. (9) gives

$$\langle|c(t)|^2\rangle=\sum_j\frac{b_j^2}4\operatorname{sech}^2\!\left(\frac{E_j}{2kT}\right)\int_{-t}^{t}(t-|t'|)\,e^{-|t'|/\tau_j}\,e^{-i\omega t'}\,dt'.$$

Put $\kappa=1/\tau+i\omega$. The two halves of the integration range give complex conjugate results, and the integral equals

$$2\operatorname{Re}\left[\frac t\kappa-\frac{1-e^{-\kappa t}}{\kappa^2}\right]=\frac{2\tau\,t}{1+\omega^2\tau^2}-2\operatorname{Re}\frac{1-e^{-\kappa t}}{\kappa^2}.$$

The last term has a modulus of at most $4/|\kappa|^2$, which is less than $4/\omega^2$. Its contribution to the probability is thus bounded by $\sum_j\beta_{\perp j}^2/\omega^2$, which is small by P5. This bound holds for every $\tau$, so the same treatment covers fast and slow TLS.

The other term grows linearly with $t$, and its coefficient defines the spin-flip rate $W$. Starting from $|\downarrow\rangle$ reverses the sign of $\omega$ and gives the same $W$. As in Eq. (7), a population difference relaxes at the sum of the upward and downward rates. Hence $1/T_1=2W$, or

$$\boxed{\;\frac1{T_1}=\sum_jb_j^2\,\operatorname{sech}^2\!\left(\frac{E_j}{2kT}\right)\frac{\tau_j}{1+\omega^2\tau_j^2}\;}\tag{11}$$

As a function of $\tau$, the last factor is largest at $\omega\tau=1$, where it equals $1/2\omega$. At given $b$ and $E$, the most effective TLS is the one whose relaxation rate equals the Larmor frequency.

## Step 5. The average over the glass

Each spin has its own set of neighbouring TLS and hence its own $T_1$. From here on, angle brackets denote an average over spins. After a uniform disturbance, the normalised deviation of the total magnetisation from equilibrium is $M(t)=\langle e^{-t/T_1}\rangle$. We calculate

$$\Gamma=\left\langle\frac1{T_1}\right\rangle=-\left.\frac{dM}{dt}\right|_{t=0},\tag{12}$$

the initial decay rate of $M$. The exponential function is convex, so Jensen's inequality gives $M(t)\ge e^{-\Gamma t}$.

Equation (11) is a sum of independent contributions. Its mean is therefore an integral over the positions $\mathbf R$ and parameters of the TLS, weighted by Eq. (2). By P5 the integral over positions separates from the rest and gives the constant

$$\Lambda=\int\langle\beta_\perp^2(\mathbf R)\rangle\,d^3R,\tag{13}$$

which we take to be finite.

Next change variables from $(\Delta,\Delta_0)$ to $(E,r)$. From $\Delta=E\sqrt{1-r}$ and $\Delta_0=E\sqrt r$, the Jacobian is

$$\frac{\partial(\Delta,\Delta_0)}{\partial(E,r)}=\frac{E\sqrt{1-r}}{2\sqrt r}+\frac{E\sqrt r}{2\sqrt{1-r}}=\frac E{2\sqrt{r(1-r)}}.$$

Dividing by $\Delta_0$, and using $|dr|/r=|d\tau|/\tau$ at fixed $E$, we find

$$dn=\frac{P_0\,dE\,dr}{2r\sqrt{1-r}}=\frac{P_0\,dE\,d\tau}{2\tau\sqrt{1-\tau_{\min}/\tau}}.\tag{14}$$

The TLS are uniformly distributed in $E$. For $\tau\gg\tau_{\min}$ the distribution becomes $\tfrac12P_0\,dE\,d\tau/\tau$, which is also uniform in $\ln\tau$.

Define $u=\omega\tau_{\min}$, a function of $E$ and $T$. Since $\tau=\tau_{\min}/r$,

$$\frac\tau{1+\omega^2\tau^2}=\frac1\omega\,\frac{ru}{r^2+u^2}.$$

Multiply this by the factor $1-r$ from Eq. (10) and by the weight in Eq. (14). The factors of $r$ cancel. With $x=E/2kT$, so that $dE=2kT\,dx$, the mean rate becomes

$$\Gamma=\frac{P_0\Lambda\,kT}{\omega}\int_0^\infty G(u)\operatorname{sech}^2x\;dx,\tag{15}$$

where

$$G(u)=\int_0^1\frac{u\,\sqrt{1-r}}{r^2+u^2}\,dr,\qquad \frac1u=\frac{A\,(2kT)^3}{\omega}\,x^3\coth x.\tag{16}$$

## Step 6. The integral over tunnelling energies

**Bounds and limits.** The factor $u/(r^2+u^2)$ is the derivative of $\arctan(r/u)$ with respect to $r$. Integrate by parts. The boundary terms vanish, because the arctangent is zero at $r=0$ and the square root is zero at $r=1$. The substitution $s=\sqrt{1-r}$ then gives

$$G(u)=\int_0^1\arctan\frac{1-s^2}{u}\,ds.$$

This form shows that $G$ decreases as $u$ increases. For positive $y$, $\arctan y$ is less than both $\pi/2$ and $y$, and it approaches these bounds for large and small $y$ respectively. Since $\int_0^1(1-s^2)\,ds=2/3$,

$$G(u)<\frac\pi2,\qquad G(u)\to\frac\pi2\quad(u\to0),\tag{17}$$

$$G(u)<\frac2{3u},\qquad u\,G(u)\to\frac23\quad(u\to\infty).\tag{18}$$

**Closed form.** In Eq. (16), write $u/(r^2+u^2)=\operatorname{Im}\,(r-iu)^{-1}$ and again put $r=1-s^2$. With $a^2=1-iu$,

$$G(u)=\operatorname{Im}\int_0^1\frac{2s^2\,ds}{a^2-s^2}=\operatorname{Im}\left[a\ln\frac{a+1}{a-1}\right].$$

Choose $a=p-iq$ with $p$ and $q$ positive, so that $p^2-q^2=1$ and $2pq=u$. The ratio $(a+s)/(a-s)$ stays in the upper half plane for $0<s\le1$, so the logarithm takes its principal value.

From $|a\pm1|^2=2p(p\pm1)$, the real part of the logarithm is $\tfrac12\ln[(p+1)/(p-1)]=\operatorname{arsinh}(1/q)$. From $(a+1)(a^*-1)=2q^2+2iq$, its imaginary part is $\arctan(1/q)$. Therefore

$$G(u)=p\arctan\frac1q-q\operatorname{arsinh}\frac1q,\qquad p=\sqrt{\frac{\sqrt{1+u^2}+1}2},\quad q=\frac u{2p}.\tag{19}$$

## Step 7. The two limiting laws

The quantity $u=\omega\tau_{\min}$ depends on $E$. The regimes are distinguished by its value for thermally active TLS, for which $x$ is of order one.

### Fast TLS, $\omega\tau_{\min}\ll1$

When $A(2kT)^3/\omega$ becomes large, $u$ tends to zero at every $x>0$. By Eq. (17), the integrand of Eq. (15) is bounded by the integrable function $(\pi/2)\operatorname{sech}^2x$ and tends to it. The dominated convergence theorem allows us to take the limit inside the integral. With $\int_0^\infty\operatorname{sech}^2x\,dx=1$,

$$\boxed{\;\Gamma_{\rm fast}=\frac\pi2\,\frac{P_0\Lambda\,kT}{\omega}\;}\tag{20}$$

The phonon constant $A$ has dropped out. In this regime the distribution of relaxation times extends well to both sides of $1/\omega$. It is uniform in $\ln\tau$ there, so a change of $A$ changes which TLS satisfy $\omega\tau\approx1$ and leaves their number unchanged. Each of them contributes in proportion to $1/\omega$. The factor $kT$ is the width of the energy range in which TLS are thermally active.

### Slow TLS, $\omega\tau_{\min}\gg1$

When $A(2kT)^3/\omega$ becomes small, $u$ tends to infinity at every $x>0$. By Eq. (18), the product $uG(u)$ is bounded by $2/3$ and tends to it. Dominated convergence now allows us to replace $G$ by $2/3u$:

$$\Gamma_{\rm slow}=\frac{P_0\Lambda\,kT}{\omega}\cdot\frac23\cdot\frac{A(2kT)^3}{\omega}\int_0^\infty x^3\coth x\,\operatorname{sech}^2x\;dx.$$

To evaluate the integral, expand in a geometric series:

$$\coth x\,\operatorname{sech}^2x=\frac2{\sinh2x}=4\sum_{m=0}^\infty e^{-2(2m+1)x}.$$

All terms are positive, so we may integrate term by term. Using $\int_0^\infty x^3e^{-\mu x}dx=6/\mu^4$ and $\sum_m(2m+1)^{-4}=\pi^4/96$, we obtain

$$\int_0^\infty x^3\coth x\,\operatorname{sech}^2x\;dx=\frac32\sum_{m=0}^\infty\frac1{(2m+1)^4}=\frac{\pi^4}{64}.$$

The result is

$$\boxed{\;\Gamma_{\rm slow}=\frac{\pi^4}{12}\,\frac{P_0\Lambda\,A\,(kT)^4}{\omega^2}\;}\tag{21}$$

Here the thermally active TLS are too slow to reach $\omega\tau=1$, and each contributes in proportion to $1/\omega^2\tau$. Their rates $1/\tau$ scale as $T^3$ by Eq. (8), and the width of the active energy range supplies the fourth power of $T$.

The exponents do not depend on the factor $\sqrt{1-r}$ in Eq. (16). Dropping it amounts to using a constant $b^2$ and the distribution $\tfrac12P_0\,dE\,d\tau/\tau$ for all $\tau\ge\tau_{\min}$. Then $G$ is replaced by $\arctan(1/u)$, whose limiting forms are $\pi/2$ and $1/u$. Equation (20) is unchanged, and Eq. (21) is multiplied by $3/2$.

## Step 8. The crossover

Equations (20) and (21) give the same rate at the temperature $T_c$ defined by

$$kT_c=\left(\frac{6\,\omega}{\pi^3A}\right)^{1/3}.\tag{22}$$

This temperature is independent of $P_0$ and $\Lambda$, and it grows as $\omega^{1/3}$. In terms of $\theta=T/T_c$, Eqs. (15) and (16) become

$$\Gamma=\frac\pi2\,\frac{P_0\Lambda\,kT}{\omega}\,F(\theta),\qquad F(\theta)=\frac2\pi\int_0^\infty G\!\left(\frac{\pi^3\tanh x}{48\,\theta^3x^3}\right)\operatorname{sech}^2x\;dx.\tag{23}$$

Under premises P1 to P6, this is the mean rate for any value of $\omega\tau_{\min}$. The two laws of Step 7 read $F\to1$ for $\theta\gg1$ and $F\simeq\theta^3$ for $\theta\ll1$. Three consequences follow.

1. **Both laws are upper bounds.** The inequalities in Eqs. (17) and (18) give $F<1$ and $F<\theta^3$ at every temperature. At $T=T_c$, numerical integration gives $F(1)=$ 0.304, so the rate there is that fraction of the value at which the two laws cross.

2. **The mean rate has no maximum in temperature.** The argument of $G$ falls as $\theta$ rises, and $G$ is a decreasing function. Hence $F$ increases with $\theta$, and $\Gamma$ increases with $T$.

3. **The frequency dependence includes that of the coupling.** The powers $1/\omega$ and $1/\omega^2$ hold when $\Lambda$ does not depend on the applied field. If the TLS instead modulates the $g$ tensor, $\boldsymbol\beta$ is proportional to the field and $\Lambda\propto\omega^2$. Equation (20) then gives $\Gamma\propto\omega T$, and Eq. (21) gives $\Gamma\propto T^4$, independent of $\omega$.

## Numerical illustration: a model of $\mathrm{P_b}$ centres at the Si/SiO₂ interface

We represent a $\mathrm{P_b}$ centre, a silicon dangling bond at the interface, by a spin $1/2$ on the plane boundary of a glassy oxide. The TLS within a hemisphere of radius $R_0$ on the oxide side couple to it with a transverse $\boldsymbol\beta$ of fixed magnitude. Those outside do not couple. The coupling volume is $V_0=2\pi R_0^3/3$, and Eq. (13) gives $\Lambda=V_0\beta_\perp^2$. Oxide and substrate are treated as the single elastic medium of P4.

All parameters in the following table are assumed round values, so the results are those of the model.

| Assumed parameter | Value |
|---|---|
| $g$ factor | 2 |
| Coupling radius $R_0$ | 2 nm |
| Coupling $\beta_\perp$ | 10⁶ s⁻¹ |
| TLS density $P_0$ | 0.1 eV⁻¹ nm⁻³ |
| Mass density $\rho$ | 2200 kg m⁻³ |
| Longitudinal speed $v_l$ | 6000 m s⁻¹ |
| Transverse speed $v_t$ | 4000 m s⁻¹ |
| Strain coupling $\gamma_l=\gamma_t$ | 1 eV |

We work at the Larmor frequency $\omega/2\pi=$ 100 MHz, which corresponds to the field $\hbar\omega/g\mu_B=$ 3.57 mT, with $\mu_B$ the Bohr magneton. The coupling volume is 16.8 nm³. Equation (6) gives $Ak^3=$ 8.23 × 10⁷ s⁻¹ K⁻³, and Eq. (22) gives $T_c=$ 1.14 K.

We consider temperatures from 0.1 K to 5 K. The three small parameters of the premises are as follows.

- For P4, the ratio of level width to splitting, $\hbar/\tau_{\min}E$, at $E=2kT$ is 0.083 at the highest temperature.
- For P5, we assume that $|\beta_z|\le\beta_\perp$ and that the distribution of P3 is cut off so that at most 1000 TLS couple to one spin. Each adds at most $2\beta_\perp^2/\omega^2$ to $\sum_j|\boldsymbol\beta_j|^2/\omega^2$, so this sum is at most 0.0051.
- For P6, $\hbar\omega/kT=$ 0.048 at the lowest temperature.

Each is below one tenth. The next table lists the mean rate from Eq. (23), with $G$ from Eq. (19), beside the two limiting laws.

| $T$ (K) | $\theta$ | $F(\theta)$ | $\Gamma$ (s⁻¹) | $\Gamma_{\rm slow}$ (s⁻¹) | $\Gamma_{\rm fast}$ (s⁻¹) |
|---|---|---|---|---|---|
| 0.1 | 0.0878 | 6.76 × 10⁻⁴ | 2.44 × 10⁻⁵ | 2.44 × 10⁻⁵ | 0.0361 |
| 0.2 | 0.176 | 0.00536 | 3.87 × 10⁻⁴ | 3.91 × 10⁻⁴ | 0.0722 |
| 0.5 | 0.439 | 0.0654 | 0.0118 | 0.0153 | 0.180 |
| 1 | 0.878 | 0.252 | 0.0909 | 0.244 | 0.361 |
| 2 | 1.76 | 0.547 | 0.395 | 3.91 | 0.722 |
| 5 | 4.39 | 0.839 | 1.51 | 153 | 1.80 |

Between the two lowest temperatures, the slope of $\ln\Gamma$ against $\ln T$ is 3.99, close to the value 4 of Eq. (21). Between the two highest it has fallen to 1.47. At 5 K the rate has reached 84 % of the linear law, Eq. (20).

To see how the mean rate is shared among the spins, select the TLS with $x<x_1$ and $r>r_1$. Integrating Eq. (14) gives their mean number per spin,

$$n_1=2kT\,x_1\,P_0V_0\operatorname{artanh}\sqrt{1-r_1}.$$

The contribution of all other TLS to $F$ has a simple bound. Those with $x>x_1$ contribute less than $1-\tanh x_1$, by Eq. (17). Those with $r<r_1$ contribute less than $r_1/u$ to $G$, because the integrand in Eq. (16) is below $1/u$. This is $3r_1/2$ times the bound in Eq. (18), so they contribute less than $3r_1\theta^3/2$ to $F$. The unselected TLS thus supply a fraction of $\Gamma$ smaller than

$$\epsilon=\frac{1-\tanh x_1+\tfrac32r_1\theta^3}{F(\theta)}.$$

At $T=$ 1 K, the choices $x_1=$ 4 and $r_1=$ 0.001 give $n_1=$ 0.0048 and $\epsilon=$ 0.0067. The fraction of spins that have at least one selected TLS cannot exceed $n_1$. Fewer than one model spin in a hundred therefore carries more than ninety-nine hundredths of the mean rate. The magnetisation of the whole ensemble starts to recover at the rate $\Gamma=$ 0.0909 s⁻¹, while the spins without a selected TLS have a mean rate below $\epsilon\Gamma/(1-n_1)=$ 6.1 × 10⁻⁴ s⁻¹.